# Capacitance bounds for a dielectric stack with a rough internal interface

**Q.** Two flat electrodes enclose two dielectrics whose common boundary is rough. I can treat each vertical column as two capacitors in series and average the columns. Or I can average the permittivity at each depth and put the slices in series. Which is right?

**A.** In general, neither. To compare them with the true capacitance, we must fix the problem. The plates are equipotentials at \(z=0\) and \(z=L\), \(\mathbf r\) is the lateral position, and \(\langle\cdot\rangle\) is the lateral mean. The permittivity \(\varepsilon(\mathbf r,z)\) is linear, isotropic and bounded between positive constants. The side walls are periodic or carry no flux.

Let \(u\) be the potential with \(u=0\) on the lower plate and \(u=1\) on the upper. I use the flux \(\mathbf D=\varepsilon\nabla u\), opposite in sign to the usual displacement, so that its mean vertical component is positive. Without space charge, \(\nabla\cdot(\varepsilon\nabla u)=0\), and the charge per area at unit voltage is
\[
c=\langle \varepsilon\,\partial_z u\rangle_{z=L}.
\]
Since \(\nabla\cdot(u\varepsilon\nabla u)=\varepsilon|\nabla u|^2\), integration over the stack leaves only the upper plate, where \(u=1\):
\[
c=\Big\langle\int_0^L\varepsilon|\nabla u|^2dz\Big\rangle .
\]
This is twice the field energy per area at unit voltage.

**Q.** High-k layers contain fixed charge. Does that spoil the definition?

**A.** It adds a voltage-independent amount to the plate charge, because the equations are linear. The differential capacitance \(dQ/dV\) is still \(c\). Charge that moves or changes its occupation with voltage is excluded.

**Q.** You don't know \(u\) for a rough interface. How can the energy formula help?

**A.** Any wrong potential with the right plate values gives too much energy. Write it as \(\varphi=u+w\), with \(w=0\) on the plates. Then
\[
\Big\langle\int\varepsilon|\nabla\varphi|^2dz\Big\rangle
=c+2\Big\langle\int\varepsilon\nabla u\cdot\nabla w\,dz\Big\rangle
+\Big\langle\int\varepsilon|\nabla w|^2dz\Big\rangle .
\]
Integrate the middle term by parts. The volume part vanishes by the field equation, the plate part because \(w=0\), and the side part by the wall condition. At the internal interface the two contributions cancel, since the normal flux is continuous. The last term is not negative, so
\[
c\le\Big\langle\int\varepsilon|\nabla\varphi|^2dz\Big\rangle. \tag{1}
\]

Now try flat equipotentials, \(\varphi=f(z)\), with \(\int_0^L f'dz=1\). With \(\bar\varepsilon(z)=\langle\varepsilon\rangle(z)\), the right side is \(\int\bar\varepsilon f'^2dz\). Cauchy's inequality shows how small it can be:
\[
1=\Big(\int\sqrt{\bar\varepsilon}\,f'\,\frac{1}{\sqrt{\bar\varepsilon}}\,dz\Big)^2
\le\int\bar\varepsilon f'^2dz\int\frac{dz}{\bar\varepsilon}.
\]
Equality holds for \(f'\propto1/\bar\varepsilon\). The best potential of this kind therefore gives
\[
c\le c_U=\frac{1}{\int_0^L dz/\langle\varepsilon\rangle(z)}. \tag{2}
\]
Your slice average is an upper bound.

**Q.** Then the column average might also be an upper bound. It too comes from a guessed field.

**A.** It comes from a guessed flux, and that reverses the inequality. Let \(\mathbf D\) be any divergence-free field without side flux. Its mean vertical component \(\langle D_z\rangle\) is the same at every depth. Since \(\mathbf D\cdot\nabla u=\nabla\cdot(u\mathbf D)\),
\[
\Big\langle\int\mathbf D\cdot\nabla u\,dz\Big\rangle=\langle D_z\rangle .
\]
Write the integrand as \((\mathbf D/\sqrt\varepsilon)\cdot(\sqrt\varepsilon\,\nabla u)\) and apply Cauchy's inequality:
\[
\langle D_z\rangle^2\le\Big\langle\int\frac{|\mathbf D|^2}{\varepsilon}dz\Big\rangle\,c. \tag{3}
\]
Choose vertical flux lines with the strength each isolated column would carry:
\[
D_z=c_{\rm loc}(\mathbf r)=\frac1{\int_0^L dz/\varepsilon(\mathbf r,z)},\qquad \mathbf D_\parallel=0 .
\]
This \(D_z\) does not depend on \(z\), so the field is divergence-free. The energy factor in (3) is \(\langle c_{\rm loc}^2\int dz/\varepsilon\rangle=\langle c_{\rm loc}\rangle\). Hence \(\langle c_{\rm loc}\rangle^2\le\langle c_{\rm loc}\rangle c\), and
\[
\boxed{\;c_L=\Big\langle\frac1{\int_0^L dz/\varepsilon}\Big\rangle\le c\le\frac1{\int_0^L dz/\langle\varepsilon\rangle}=c_U\;}
\]

Physically, the lower value forbids flux from moving sideways between columns. The upper value makes every horizontal plane an equipotential, as thin, perfectly conducting sheets would. The real field does something between these.

**Q.** Where did you use the flat electrodes?

**A.** In (2), \(f(z)\) must be constant on each plate. On a rough plate it is not, and that trial is inadmissible. Fringing flux at the edge of a small capacitor also breaks the stated side condition.

Anisotropy is less harmful. If \(z\) is a principal axis, both trial fields sample only the vertical permittivity, which replaces \(\varepsilon\) in the two bounds. For tilted axes, the same arguments put \(\varepsilon_{zz}\) in the upper bound and \(1/(\varepsilon^{-1})_{zz}\) in the lower.

**Q.** Could a rough interface make the two bounds equal by accident?

**A.** Not if it stays clear of both plates. If \(c=c_U\), the last term in the energy expansion must vanish, so \(u=f(z)\). If \(c=c_L\), equality in Cauchy's inequality makes \(\nabla u\) proportional to a vertical vector, and again \(u\) depends only on \(z\). In either case \(\partial_z(\varepsilon u')=0\), so
\[
\varepsilon(\mathbf r,z)=A(\mathbf r)B(z),\qquad B=1/u'.
\]
Conversely, such a product makes both bounds equal to \(\langle A\rangle/\int dz/B\).

For two unequal media meeting at \(z=h(\mathbf r)\), there is a layer next to the lower plate where \(\varepsilon=\varepsilon_1\) everywhere. There \(A(\mathbf r)B(z)=\varepsilon_1\), so \(A\) is constant. Then \(\varepsilon\) depends on \(z\) alone, and the interface is flat. For a rough interface both inequalities are strict.

**Q.** Does roughness raise or lower the capacitance?

**A.** It raises it, compared with a flat interface at the same mean height \(h_0\). With medium 1 below and medium 2 above,
\[
c_{\rm loc}(h)=\frac{1}{h/\varepsilon_1+(L-h)/\varepsilon_2}
=\frac1{L/\varepsilon_2+\beta h},\qquad
\beta=\frac1{\varepsilon_1}-\frac1{\varepsilon_2}.
\]
The reciprocal of a positive linear function is convex. Jensen's inequality gives \(c_{\rm flat}=c_{\rm loc}(h_0)\le\langle c_{\rm loc}\rangle=c_L\le c\).

For small height fluctuations \(\delta\) with variance \(\sigma^2\), expand \(c_{\rm loc}=c_{\rm flat}/(1+\beta c_{\rm flat}\delta)\). The linear term averages to zero, leaving
\[
c_L\simeq c_{\rm flat}\left(1+\beta^2c_{\rm flat}^2\sigma^2\right).
\]
The sign of \(\beta\) drops out at this order.

**Q.** The bounds may still be needlessly wide. Show me a geometry in which each is approached.

**A.** Take triangular ridges along one lateral direction, with amplitude \(a\) and period \(\lambda\). The height is uniformly distributed on \([h_0-a,h_0+a]\) whatever the period, so \(c_L\) and \(c_U\) do not depend on \(\lambda\). The column average is
\[
c_L=\frac1{2a}\int_{h_0-a}^{h_0+a}\frac{dh}{L/\varepsilon_2+\beta h}
=\frac1{2a\beta}\ln\frac{L/\varepsilon_2+\beta(h_0+a)}{L/\varepsilon_2+\beta(h_0-a)} .
\]
For the slices, let \(p(z)\) be the fraction of the area where \(h>z\), that is, where medium 1 is present. Across the rough band \(p\) falls linearly from 1 to 0, and \(\bar\varepsilon=\varepsilon_2+(\varepsilon_1-\varepsilon_2)p\). With \(dz=-2a\,dp\), the band contributes \(2a\int_0^1dp/\bar\varepsilon\), so
\[
\frac1{c_U}=\frac{h_0-a}{\varepsilon_1}+\frac{L-h_0-a}{\varepsilon_2}
+2a\frac{\ln(\varepsilon_2/\varepsilon_1)}{\varepsilon_2-\varepsilon_1}.
\]
Subtracting this from \(1/c_{\rm flat}=h_0/\varepsilon_1+(L-h_0)/\varepsilon_2\) gives
\[
\frac1{c_{\rm flat}}-\frac1{c_U}=a\left[\frac1{\varepsilon_1}+\frac1{\varepsilon_2}
-\frac{2\ln(\varepsilon_2/\varepsilon_1)}{\varepsilon_2-\varepsilon_1}\right].
\]
The upper bound thus departs from the flat value linearly in \(a\), while the lower departs quadratically. For shallow ridges the shift from the flat value can therefore depend strongly on the lateral scale.

**Q.** In which direction does the period act?

**A.** Put \(x=\lambda\xi\). The energy in (1) becomes
\[
\Big\langle\int\varepsilon\Big[(\partial_z\varphi)^2+\frac{(\partial_\xi\varphi)^2}{\lambda^2}\Big]dz\Big\rangle .
\]
In these coordinates the ridge shape is fixed. For each trial potential the energy cannot rise with \(\lambda\), so neither can its minimum \(c\).

To see the long-period limit, use the column potential in (1):
\[
\varphi=\frac{c_{\rm loc}z}{\varepsilon_1}\ (z<h),\qquad
\varphi=1-\frac{c_{\rm loc}(L-z)}{\varepsilon_2}\ (z>h).
\]
It is continuous at \(h\) by the definition of \(c_{\rm loc}\). Its vertical energy is \(\langle c_{\rm loc}^2\int dz/\varepsilon\rangle=c_L\). For the lateral energy we need \(dc_{\rm loc}/dh=-\beta c_{\rm loc}^2\) and the ridge slope \(|h'|=s=4a/\lambda\). Then \(|\partial_x\varphi|\) equals \(s|\beta|c_{\rm loc}^2z/\varepsilon_1\) below the interface and \(s|\beta|c_{\rm loc}^2(L-z)/\varepsilon_2\) above it. Squaring, multiplying by \(\varepsilon\) and integrating over \(z\) gives
\[
c\le c_L+s^2R,\qquad
R=\frac{\beta^2}{3}\Big\langle c_{\rm loc}^4\Big[\frac{h^3}{\varepsilon_1}+\frac{(L-h)^3}{\varepsilon_2}\Big]\Big\rangle. \tag{4}
\]
Since \(s^2\propto\lambda^{-2}\), \(c\to c_L\) for long ridges.

**Q.** And short ridges? Flux must then cross between columns over tiny distances.

**A.** That is why it costs little. Consider the half period \(0<x<\lambda/2\) on which \(h\) rises, and define the stream function
\[
\Psi=\int_0^x\frac{\varepsilon(x',z)}{\bar\varepsilon(z)}dx',\qquad
D_x=-\partial_z\Psi,\quad D_z=\partial_x\Psi=\frac{\varepsilon}{\bar\varepsilon}.
\]
This flux is divergence-free and \(\langle D_z\rangle=1\). At \(x=0\) and \(x=\lambda/2\), \(\Psi\) does not depend on \(z\), so no flux crosses these mirror planes. The vertical part of \(\langle\int|\mathbf D|^2/\varepsilon\,dz\rangle\) is \(\int\langle\varepsilon\rangle/\bar\varepsilon^2dz=1/c_U\).

At height \(z\) in the band, medium 2 occupies \(x<X=(\lambda/2)(1-p)\). There \(\Psi=\varepsilon_2x/\bar\varepsilon\); for \(x>X\), \(\Psi=\lambda/2-\varepsilon_1(\lambda/2-x)/\bar\varepsilon\). Differentiating,
\[
|D_x|=\frac{|\bar\varepsilon'|}{\bar\varepsilon^2}\times
\begin{cases}\varepsilon_2x,&x<X\\ \varepsilon_1(\lambda/2-x),&x>X.\end{cases}
\]
The lateral mean of \(D_x^2/\varepsilon\) is therefore
\[
\frac2\lambda\,\frac{\bar\varepsilon'^2}{\bar\varepsilon^4}\,
\frac{\varepsilon_2X^3+\varepsilon_1(\lambda/2-X)^3}{3}
=\frac{\lambda^2}{12}\frac{\bar\varepsilon'^2}{\bar\varepsilon^4}
\left[\varepsilon_2(1-p)^3+\varepsilon_1p^3\right].
\]
With \(|\bar\varepsilon'|=|\varepsilon_2-\varepsilon_1|/(2a)\) and \(|dz|=2a\,dp\), (3) becomes
\[
\frac1c\le\frac1{c_U}+\lambda^2S,\quad
S=\frac{(\varepsilon_2-\varepsilon_1)^2}{24a}\int_0^1
\frac{\varepsilon_1p^3+\varepsilon_2(1-p)^3}{[\varepsilon_2+(\varepsilon_1-\varepsilon_2)p]^4}dp. \tag{5}
\]
Thus \(c\to c_U\) as \(\lambda\to0\). The height distribution stayed fixed throughout. For this distribution, neither bound can be tightened without lateral information.

**Q.** Put numbers in. I want to know whether this matters for a gate stack.

**A.** Take an SiO2-like interlayer with relative permittivity 3.9 and mean thickness 0.8 nm, under 2.0 nm of an HfO2-like layer with permittivity 20. Let \(a=0.3\) nm and \(\lambda=4\) nm. In units of \(\varepsilon_0\)/nm,
\[
c_{\rm flat}=\frac1{0.8/3.9+2.0/20}=3.277 .
\]
With \(\beta=0.2064\) and \(L/\varepsilon_2=0.140\),
\[
c_L=\frac{\ln(0.36705/0.24321)}{0.6\times0.20641}=3.323,
\]
\[
\frac1{c_U}=\frac{0.5}{3.9}+\frac{1.7}{20}+\frac{0.6\ln(20/3.9)}{16.1}=0.2741,\qquad c_U=3.648 .
\]
The equivalent oxide thickness is \(3.9/c\) in these units:

| Case | \(C\) (µF/cm²) | Equivalent oxide (nm) |
|---|---:|---:|
| Flat interface | 2.902 | 1.190 |
| Lower bound | 2.943 | 1.174 |
| Computed, 4 nm period | 2.976 | 1.160 |
| Upper bound | 3.230 | 1.069 |

The bounds differ by 9.8% of the lower one. The computed value is 1.1% above the lower bound and 2.6% above the flat value. Here \(s=0.3\) and \(R=1.073\), so (4) gives \(c\le3.323+0.09\times1.073=3.420\), much tighter than \(c_U\).

**Q.** Your computed value could itself be wrong by one percent.

**A.** It was enclosed from both sides. Finite elements for the potential supply trial functions for (1) and err upward. Finite elements for the stream function supply trial fluxes for (3) and err downward. At 4 nm they give 3.36138 and 3.36130, in the same units. The same method, with all thicknesses and the amplitude fixed, gives:

| Period (nm) | \(c\) (\(\varepsilon_0\)/nm) |
|---:|---:|
| 0.1 | 3.643 |
| 1 | 3.504 |
| 4 | 3.361 |
| 10 | 3.333 |
| 40 | 3.324 |

The fall with period and the approach to both bounds are visible. At 40 nm the excess over \(c_L\) is 0.89 of \(s^2R\). At 0.1 nm the excess of \(1/c\) over \(1/c_U\) is between 0.84 and 0.88 of \(\lambda^2S\). Both ratios must stay below one, by (4) and (5). Periods below atomic spacings test the mathematics; they do not describe a material.

**Q.** Real interfaces are rough in both lateral directions.

**A.** The proof of the bounds covers that, since \(\mathbf r\) has two components. As a separate case, sixteen square terraces, each 0.5 nm wide, had heights between 0.5 and 1.1 nm. Their bounds are 3.338 and 3.721 \(\varepsilon_0\)/nm. Potential calculations on two successively finer meshes gave 3.534 and 3.525. These values err upward and were not enclosed from below. The shift of 0.009 between meshes means that only about 3.52 is settled, but this uncertainty is small compared with the distance from either bound.

**Q.** Would I see the 2.6% roughness shift in a transistor?

**A.** Not from one capacitance value without independent knowledge of the layers. The thicknesses and permittivities are rough typical values for a high-k gate stack; regular ridges are an idealisation. Lowering the upper permittivity from 20 to 16 changes the flat capacitance by −7.6%, a larger change than the 2.6% from the 4 nm ridges. For those ridges, raising only the lateral component of the upper permittivity by 30% changes \(c\) by 0.06%.

A larger correction comes from the silicon side, which is not an ideal metal plate. If the channel charge lies 1.0 nm deep in silicon of permittivity 11.7, it adds \(3.9\times1.0/11.7=0.33\) nm of equivalent oxide. At 0.8 V across the dielectric and 300 K, a density-of-states estimate that fills only the lowest two-valley subband adds another 0.14 nm; electrons in higher subbands would reduce this. Placed in series, these rough corrections raise 1.16 nm to 1.63 nm and lower the capacitance by about 29%. This sum is only a guide and comes out high, because the depth of the charge changes with the charge and the two terms are not independent fixed capacitors. A self-consistent Schrödinger–Poisson solution of the channel at this charge, with a hard wall at the interface, gives 0.39 nm in total with the lowest subband alone and about 0.37 nm with the higher subbands, a loss of about a quarter. Treating the channel depth alone as a flat dielectric slab keeps the theorem valid; the bounds become 2.29 and 2.46 µF/cm².

**Q.** At 0.8 V, is the stack still an insulator?

**A.** In a simple tunnelling model, not safely at 1 MHz. For a first estimate I took electrons at the silicon band edge, barriers of 3.1 and 1.5 eV above it, tunnelling masses of 0.5 and 0.2 electron masses, and an attempt rate of \(10^{13}\) per second. Averaging independent columns gives a leakage near 0.6 A/cm². This is an order-of-magnitude figure. It is proportional to the attempt rate, which for the confined channel states is nearer \(4\times10^{13}\) per second, and it depends exponentially on the assumed masses and barriers, so a real stack must be judged by its measured leakage. Leakage divided by voltage is about 4% of \(\omega C\) at 1 MHz. A small alternating signal sees \(dJ/dV\) instead, which is larger because the transmission \(T\) rises with voltage. With \(J\propto VT\) and \(T=e^{-2\int\kappa dz}\), where \(\kappa\propto\sqrt{B-v}\) for barrier \(B\) and local potential drop \(v\) (both in eV), the ratio of \(dJ/dV\) to \(J/V\) is \(1+\int\kappa v/(B-v)\,dz\). This is about 5 for the flat stack. The small-signal conductance is then near 20% of \(\omega C\) at 1 MHz. Electrons confined at the silicon surface start higher, by roughly 0.3 eV at this charge. This lowers both barriers and raises the leakage roughly six- to ninefold, so the conductance can exceed \(\omega C\) at 1 MHz. The lossless description then needs a higher frequency, since the ratio falls as \(1/\omega\). At the same voltage, roughness nearly doubles the column-averaged transmission. That is far more than its effect on capacitance, because transmission depends exponentially on the local layer thicknesses.

The interlayer field is 6.7 MV/cm for the flat stack and 8.4 MV/cm in the column where the interlayer is thinnest, against a rough breakdown field of 12 MV/cm. The column field neglects lateral coupling and so misses the local peak: where the high-permittivity layer points down into the interlayer, the field concentrates near the tip, and at an ideally sharp tip it diverges, though for this slope and contrast only as \(r^{-0.11}\) with distance \(r\) from the tip. These numbers therefore do not establish a breakdown margin. The theorem controls the total energy, not the local field. At an amplitude of 0.3 nm, comparable with atomic spacings, a sharp boundary between two bulk permittivities is itself an approximation.

## Computed results

```
k interlayer, k upper layer: 3.9, 20.0
mean interlayer, upper layer, amplitude: 0.8, 2.0, 0.3 nm
example ridge period: 4.0 nm; ridge slope 0.300
flat, same mean thickness: c=3.2773 eps0/nm, C=2.9018 uF/cm2, EOT=1.1900 nm
lower bound: c=3.3234 eps0/nm, C=2.9426 uF/cm2, EOT=1.1735 nm
computed, example period: c=3.3613 eps0/nm, C=2.9762 uF/cm2, EOT=1.1603 nm
upper bound: c=3.6479 eps0/nm, C=3.2300 uF/cm2, EOT=1.0691 nm
gap between bounds / lower bound: 9.76 %
computed c above lower bound: 1.140 %
enclosure at example period: 3.361297 to 3.361380 eps0/nm
mesh shift, 48 to 96 cells: -0.00010 %
R = 1.0729 eps0/nm, S = 0.03997 1/(eps0 nm)
period   0.1 nm: c from 3.64326 to 3.64347 eps0/nm
period   0.2 nm: c from 3.63205 to 3.63241 eps0/nm
period   0.5 nm: c from 3.58262 to 3.58323 eps0/nm
period   1.0 nm: c from 3.50389 to 3.50438 eps0/nm
period   2.0 nm: c from 3.41632 to 3.41653 eps0/nm
period   4.0 nm: c from 3.36130 to 3.36138 eps0/nm
period  10.0 nm: c from 3.33326 to 3.33329 eps0/nm
period  20.0 nm: c from 3.32648 to 3.32651 eps0/nm
period  40.0 nm: c from 3.32430 to 3.32431 eps0/nm
excess / long-period estimate at 20, 40 nm: 0.788, 0.886
deficit / short-period estimate at 0.2, 0.1 nm: 0.742, 0.860
separable permittivity, lower/upper - 1: 0.0e+00
3D terraces 0.5 nm wide: bounds 3.3377, 3.7208 eps0/nm
3D terraces, coarse and fine mesh: 3.5342, 3.5252 eps0/nm
lateral k of upper layer x 1.3: c shifts 0.056 %
voltage across dielectric: 0.8 V; temperature 300 K
plate charge: 2.381 uC/cm2 = 1.486e+13 electrons/cm2
channel charge depth 1.0 nm, k 11.7: adds EOT 0.333 nm
bounds with channel slab: 2.2861, 2.4622 uF/cm2
gap with channel slab: 7.70 %
density-of-states mass 0.19 m0, two valleys: 24.75 uF/cm2, adds EOT 0.140 nm
barriers 3.1, 1.5 eV; tunnel masses 0.5, 0.2 m0
tunnel transmission, flat: 1.38e-08; column mean: 2.64e-08
roughness multiplies tunnelling by 1.90
attempt rate 1e+13 1/s: leakage 6.28e-01 A/cm2
tunnel conductance / (omega C) at 1 MHz: 4.20e-02
interlayer field, flat: 6.72 MV/cm; thinnest column: 8.43 MV/cm
thinnest-column field / rough breakdown 12 MV/cm: 0.70
upper-layer k lowered to 16: flat c shifts -7.57 %
```
